Dear Elena,

For a diatomic process gas whose molecules exchange rotational and translational energy in collisions, the thermal conductivity $\lambda$ follows from the viscosity $\eta$, the diffusion coefficient $D$ and the rotational collision number $Z_{\rm rot}$:
\begin{equation}
\frac{\lambda M}{\eta}=\frac52\,c_{\rm tr}+\frac{\rho D}{\eta}\,c_{\rm rot}-\frac{2}{\pi}\,c_{\rm rot}\frac{A^2}{B},
\label{result}
\end{equation}
\begin{equation}
A=\frac52-\frac{\rho D}{\eta},\qquad
B=Z_{\rm rot}+\frac2\pi\left(\frac{5c_{\rm rot}}{3R}+\frac{\rho D}{\eta}\right),\qquad
Z_{\rm rot}=\frac{4p\tau_{\rm rot}}{\pi\eta}.
\label{defs}
\end{equation}
The last term of (\ref{result}) is the Mason--Monchick correction. Below are two derivations, what each assumes, and numbers for a model of nitrogen.

\section*{Conventions and collision geometry}

$M$ is the molar mass, $m$ the molecular mass, $\rho$ the mass density, $n$ the number density and $p=nkT$. Heat capacities are molar and at constant volume, with $c_{\rm tr}=3R/2$. Vibration is taken as frozen, so the internal heat capacity is $c_{\rm rot}$. I write $\hat c=c_{\rm rot}/R$ and $\delta=\rho D/\eta$. The relaxation time is defined by
\begin{equation}
\frac{dE_{\rm rot}}{dt}=\frac{E_{\rm rot}(T_{\rm tr})-E_{\rm rot}}{\tau_{\rm rot}},
\label{tau}
\end{equation}
where $T_{\rm tr}$ is the current translational temperature.

Let $\mathbf W$ be the molecular velocity in units of $v_0=\sqrt{2kT/m}$, and $\varepsilon$ the rotational energy in units of $kT$. For a colliding pair put $\mathbf G=(\mathbf W_1+\mathbf W_2)/\sqrt2$, $\mathbf g=(\mathbf W_1-\mathbf W_2)/\sqrt2$ and $e=\varepsilon_1-\varepsilon_2$. A prime marks values after the collision. Momentum conservation keeps $\mathbf G$ fixed, and energy conservation gives the gain of rotational energy,
\begin{equation}
\Delta=\varepsilon_1'+\varepsilon_2'-\varepsilon_1-\varepsilon_2=g^2-g'^2 .
\end{equation}
With the traceless tensor $\mathsf Q=\mathbf g\mathbf g-\frac13g^2\mathsf I$, the pair sums of $\mathbf W W^2$ and $\mathbf W\varepsilon$ change by
\begin{equation}
\mathbf d_{\rm t}=\sqrt2\left[-\frac56\Delta\,\mathbf G+(\mathsf Q'-\mathsf Q)\cdot\mathbf G\right],
\qquad
\mathbf d_{\rm r}=\frac1{\sqrt2}\left[\Delta\,\mathbf G+\mathbf g'e'-\mathbf g e\right].
\label{changes}
\end{equation}
The first follows by inserting $\mathbf W_{1,2}=(\mathbf G\pm\mathbf g)/\sqrt2$: the pair sum of $\mathbf WW^2$ is $\sqrt2[\frac12(G^2+g^2)\mathbf G+\mathbf g(\mathbf g\cdot\mathbf G)]$, and its isotropic parts change by $-\frac12\Delta-\frac13\Delta$ times $\mathbf G$. The pair sum of the traceless part of $\mathbf W\mathbf W$ changes by $\mathsf Q'-\mathsf Q$.

\section*{First route: the Wang Chang--Uhlenbeck equation}

\textbf{Brackets.} Write the distribution as $f=f_0(1+\psi)$, with $f_0$ the local equilibrium. Let $\nu$ be the collision rate per molecule, so that there are $n\nu/2$ collisions per unit volume and time, and let $\langle\cdot\rangle_c$ be the average over equilibrium collisions. To first order in $\psi$, collisions change the mean of a molecular property $\phi$ at the rate $\frac\nu2\langle(\psi_1+\psi_2)\,\delta\phi\rangle_c$, where $\delta\phi$ is the change of the pair sum. Each collision and its reverse occur equally often at equilibrium. Averaging the two gives
\begin{equation}
\left.\frac{d\langle\phi\rangle}{dt}\right|_{\rm coll}=-[\phi,\psi],\qquad
[\phi,\psi]=\frac\nu4\langle\delta\phi\,\delta\psi\rangle_c .
\label{bracket}
\end{equation}

\textbf{Viscosity.} For a shear flow $u_x(y)$ the streaming term is $2\,(du_x/dy)\,W_xW_y$. With the trial function $\psi\propto W_xW_y$, projection on $W_xW_y$ gives $\eta=p/\nu_\eta$, where $\nu_\eta$ is the decay rate of that component. By isotropy $\nu_\eta$ is the bracket of the traceless part of $\mathbf W\mathbf W$ with itself, divided by its equilibrium mean square, $5/2$. Hence
\begin{equation}
\frac\nu4\langle|\mathsf Q'-\mathsf Q|^2\rangle_c=\frac52\,\frac p\eta .
\label{eta}
\end{equation}

\textbf{Relaxation.} Let the two temperatures differ slightly from $T$, so that $\psi=\theta_{\rm t}(W^2-\frac32)+\theta_{\rm r}(\varepsilon-\bar\varepsilon)$. The pair sum of $\psi$ changes by $(\theta_{\rm r}-\theta_{\rm t})\Delta$. Equation (\ref{bracket}) then gives $d\langle\varepsilon\rangle/dt=\frac\nu4\langle\Delta^2\rangle_c(\theta_{\rm t}-\theta_{\rm r})$. Definition (\ref{tau}) has $\hat c(\theta_{\rm t}-\theta_{\rm r})/\tau_{\rm rot}$ on the right, so
\begin{equation}
\frac\nu4\langle\Delta^2\rangle_c=\frac{\hat c}{\tau_{\rm rot}} .
\label{taumicro}
\end{equation}

\textbf{Diffusion of rotational energy.} In this route $D$ is defined by
\begin{equation}
\frac\nu8\langle|\mathbf g'e'-\mathbf g e|^2\rangle_c=\frac32\,\hat c\,\frac{p}{\rho D}.
\label{Ddef}
\end{equation}

\textbf{Heat flow.} At constant pressure and without flow, the linearised equation reads
\begin{equation}
v_0\mathbf W\cdot\nabla\ln T\left[(W^2-\tfrac52)+(\varepsilon-\bar\varepsilon)\right]=-\mathcal L\psi ,
\end{equation}
where the equilibrium mean of $\phi\,\mathcal L\psi$ is $[\phi,\psi]$. As trial function take $\psi=-v_0\nabla\ln T\cdot(a_{\rm t}\mathbf\Phi_{\rm t}+a_{\rm r}\mathbf\Phi_{\rm r})$ with $\mathbf\Phi_{\rm t}=\mathbf W(W^2-\frac52)$ and $\mathbf\Phi_{\rm r}=\mathbf W(\varepsilon-\bar\varepsilon)$. Neither function carries momentum. They are mutually orthogonal, with mean squares $b_{\rm t}=15/4$ and $b_{\rm r}=3\hat c/2$. Projection on each of them gives $\mathsf L a=b$, where $\mathsf L$ is the matrix of their brackets. The heat flux formed with this $\psi$ yields
\begin{equation}
\frac{\lambda M}{\eta R}=\frac23\,\frac p\eta\; b^{T}\mathsf L^{-1}b .
\label{quad}
\end{equation}

The subtracted terms in $\mathbf\Phi_{\rm t}$ and $\mathbf\Phi_{\rm r}$ are multiples of momentum, so (\ref{changes}) supplies the pair changes. The vector $\mathbf G$ has the weight $e^{-G^2}$, independent of the relative motion. Its mean is zero and each component has mean square $1/2$. Averaging over $\mathbf G$ first gives
\begin{equation}
\langle\mathbf d_{\rm t}^2\rangle_c=\frac{25}{12}\langle\Delta^2\rangle_c+\langle|\mathsf Q'-\mathsf Q|^2\rangle_c,\qquad
\langle\mathbf d_{\rm t}\cdot\mathbf d_{\rm r}\rangle_c=-\frac54\langle\Delta^2\rangle_c,
\end{equation}
\begin{equation}
\langle\mathbf d_{\rm r}^2\rangle_c=\frac34\langle\Delta^2\rangle_c+\frac12\langle|\mathbf g'e'-\mathbf g e|^2\rangle_c .
\end{equation}
Put $s=\eta/(p\tau_{\rm rot})=4/(\pi Z_{\rm rot})$. With (\ref{eta}), (\ref{taumicro}) and (\ref{Ddef}) the matrix becomes
\begin{equation}
\frac\eta p\,\mathsf L=
\left(\begin{array}{cc}\frac52&0\\ 0&\frac{3\hat c}{2\delta}\end{array}\right)
+\hat c s\,uu^{T},\qquad
u=\left(\begin{array}{c}\frac{5}{2\sqrt3}\\ -\frac{\sqrt3}{2}\end{array}\right).
\label{matrix}
\end{equation}
The terms with $\langle\Delta^2\rangle_c$ thus form a matrix of rank one. Call the diagonal matrix $\mathsf K$. The Sherman--Morrison formula gives
\begin{equation}
b^T\left(\mathsf K+\hat c s\,uu^T\right)^{-1}b=b^T\mathsf K^{-1}b-\frac{\hat c s\,(u^T\mathsf K^{-1}b)^2}{1+\hat c s\,u^T\mathsf K^{-1}u}.
\end{equation}
Here $\mathsf K^{-1}b=(\frac32,\delta)^T$, hence $u^T\mathsf K^{-1}b=\frac{\sqrt3}{2}\,A$ and $u^T\mathsf K^{-1}u=\frac56+\frac{\delta}{2\hat c}$. Equation (\ref{quad}) becomes
\begin{equation}
\frac{\lambda M}{\eta R}=\frac{15}4+\hat c\,\delta-\frac{\frac12\hat c s A^2}{1+\frac s2\left(\frac53\hat c+\delta\right)} .
\end{equation}
Inserting $s=4/(\pi Z_{\rm rot})$ and multiplying numerator and denominator of the last term by $Z_{\rm rot}$ gives (\ref{result}).

\section*{Second route: moment balances of a constant-rate gas}

This route specifies the collisions and follows the two heat fluxes directly. It needs no trial function, no bracket and no matrix inversion.

\textbf{Collision rules.} Collision rates do not depend on the relative speed. Each molecule has elastic collisions at the rate $\nu_e$. They keep $\varepsilon_1$, $\varepsilon_2$ and $g$, and turn $\mathbf g$ by an angle $\chi$ whose distribution is independent of $g$, with uniform azimuth. It also has inelastic collisions at the rate $\nu_i$. They give $\mathbf g'$ a random direction and redistribute the sum $g^2+\varepsilon_1+\varepsilon_2$ as at equilibrium. The equilibrium density of $\varepsilon$ is proportional to $\varepsilon^{\hat c-1}e^{-\varepsilon}$, which gives the constant heat capacity $\hat c$. The share $x$ of the sum that goes to $g'^2$ then has a density proportional to $x^{1/2}(1-x)^{2\hat c-1}$, with mean $3/(3+4\hat c)$. In an inelastic collision the mean gain is therefore
\begin{equation}
\overline\Delta=\frac{4\hat c\,g^2-3(\varepsilon_1+\varepsilon_2)}{3+4\hat c}.
\label{gain}
\end{equation}

\textbf{The three coefficients.} For two temperatures, $\langle g^2\rangle=\frac{3}{2}\,\frac{T_{\rm tr}}{T}$ and $\langle\varepsilon_1+\varepsilon_2\rangle=2\hat c\,T_{\rm rot}/T$. Half of the gain (\ref{gain}) belongs to each molecule, so $1/\tau_{\rm rot}=3\nu_i/(3+4\hat c)$.

The mean of $\mathsf Q'$ is $P_2(\cos\chi)\,\mathsf Q$ in an elastic collision and zero in an inelastic one. The pair average of $\mathsf Q$ equals the molecular average of the traceless part of $\mathbf W\mathbf W$. The shear stress therefore decays at the rate $\alpha$, and its balance in a weak shear flow gives $\eta=p/\alpha$:
\begin{equation}
\frac p\eta=\alpha=\frac12\left[\nu_e(1-\langle P_2\rangle)+\nu_i\right].
\end{equation}
A tagged molecule changes its velocity by $(\mathbf g'-\mathbf g)/\sqrt2$. Tagged molecules drifting through the gas at rest lose their momentum at the rate $\beta$, so $D=kT/(m\beta)$ is the self-diffusion coefficient and
\begin{equation}
\frac p{\rho D}=\beta=\frac12\left[\nu_e(1-\langle\cos\chi\rangle)+\nu_i\right].
\end{equation}

\textbf{The heat fluxes.} Without flow, $\mathbf q_{\rm t}=nkTv_0\langle\mathbf WW^2\rangle$ and $\mathbf q_{\rm r}=nkTv_0\langle\mathbf W\varepsilon\rangle$. For uncorrelated partners with $\langle\mathbf W\rangle=0$,
\begin{equation}
\langle g^2\mathbf G\rangle=\langle\mathbf g(\mathbf g\cdot\mathbf G)\rangle=\frac{\langle\mathbf WW^2\rangle}{\sqrt2},\qquad
\langle(\varepsilon_1+\varepsilon_2)\mathbf G\rangle=\langle e\,\mathbf g\rangle=\sqrt2\,\langle\mathbf W\varepsilon\rangle .
\label{pairs}
\end{equation}
With (\ref{gain}), the $\Delta\mathbf G$ term of $\mathbf d_{\rm r}$ feeds the rotational flux at the rate
\begin{equation}
\mathbf X=\frac{2\hat c\,\mathbf q_{\rm t}-3\mathbf q_{\rm r}}{6\tau_{\rm rot}} ,
\label{X}
\end{equation}
and the $\Delta\mathbf G$ term of $\mathbf d_{\rm t}$ drains the translational flux at the rate $\frac53\mathbf X$. The $\mathsf Q$ terms add a decay of $\mathbf q_{\rm t}$ at the rate $\frac23\alpha$, and the $\mathbf g e$ terms a decay of $\mathbf q_{\rm r}$ at the rate $\beta$.

To first order in the gradient, free flight is evaluated with the local equilibrium. There $n\langle c_x^2\,mc^2/2\rangle=\frac52pkT/m$ for the molecular velocity $\mathbf c$, and the rotational counterpart is $p\hat ckT/m$. With $\mathbf h=(pk/m)\nabla T$ the steady balances are
\begin{equation}
\frac52\mathbf h=-\frac23\alpha\,\mathbf q_{\rm t}-\frac53\mathbf X,\qquad
\hat c\,\mathbf h=-\beta\,\mathbf q_{\rm r}+\mathbf X .
\label{balance}
\end{equation}
Solve these for the fluxes, using $1/\alpha=\eta/p$ and $1/\beta=\delta\eta/p$:
\begin{equation}
\mathbf q_{\rm t}=-\frac\eta p\left(\frac{15}4\mathbf h+\frac52\mathbf X\right),\qquad
\mathbf q_{\rm r}=-\frac{\eta}{p}\,\delta\,(\hat c\,\mathbf h-\mathbf X).
\label{fluxes}
\end{equation}
Insertion in (\ref{X}) gives
\begin{equation}
\left[\frac{3p\tau_{\rm rot}}\eta+\frac52\hat c+\frac32\delta\right]\mathbf X=-\frac32\hat c A\,\mathbf h .
\end{equation}
Since $p\tau_{\rm rot}/\eta=\pi Z_{\rm rot}/4$, the square bracket is $\frac{3\pi}4B$ and $\mathbf X=-\frac{2\hat c}\pi\frac AB\mathbf h$. The sum of the two fluxes is
\begin{equation}
\mathbf q=-\frac\eta p\left[\left(\frac{15}4+\hat c\,\delta\right)\mathbf h+A\mathbf X\right]
=-\frac{\eta k}m\left[\frac{15}4+\hat c\,\delta-\frac{2\hat c}\pi\frac{A^2}B\right]\nabla T ,
\end{equation}
which is (\ref{result}) again. For $A>0$ the exchange lowers the translational flux and raises the rotational one. The loss has the weight $5/2$ and the gain the weight $\delta$, so the total falls.

\section*{What each route assumes}

Both routes assume binary collisions of uncorrelated partners, a steady gas at constant pressure, first order in the gradients, and one internal energy mode.

The first route leaves the dependence of the collision rates on speed and rotational state open, subject to equal frequencies of forward and reverse collisions at equilibrium. Its price is the trial functions: one tensor for shear and two vectors for heat flow, none of which depends on the direction of the angular momentum. Its $D$ is the quantity defined by (\ref{Ddef}).

The second route drops the trial functions, because the collision terms of the two heat fluxes contain these fluxes alone. Its price is the set of collision rules: constant rates, complete redistribution in inelastic collisions, and a constant $\hat c$. Its $D$ is the self-diffusion coefficient.

The definitions agree where both apply. For the rules of the second route, the left side of (\ref{Ddef}) is $\frac34\hat c[\nu_e(1-\langle\cos\chi\rangle)+\nu_i]=\frac32\hat c\beta$. The mean of $\Delta^2$ over inelastic collisions is $12\hat c/(3+4\hat c)$, so (\ref{taumicro}) returns $1/\tau_{\rm rot}=3\nu_i/(3+4\hat c)$.

\section*{Numbers for a nitrogen model}

Take molecules of mass 28 amu at 300 K and 1000 Pa, treated as classical rigid linear rotors, so that $\hat c=1$. The assumed parameters are $\rho D/\eta=$ 1.3, a viscosity of 0.018 g\,m$^{-1}$\,s$^{-1}$, and collision numbers $Z_{\rm rot}$ of 4 and 5. Without the correction, $\lambda M/(\eta R)$ is 5.05.

\begin{center}
\begin{tabular}{lcc}
$Z_{\rm rot}$ & 4 & 5\\
correction to $\lambda M/(\eta R)$ & $-$0.156 & $-$0.133\\
$\lambda M/(\eta R)$ & 4.89 & 4.92\\
reduction of $\lambda$ in percent & 3.08 & 2.64\\
$\lambda$ in W\,m$^{-1}$\,K$^{-1}$ & 0.02616 & 0.02628\\
$\tau_{\rm rot}$ in ns & 56.5 & 70.7
\end{tabular}
\end{center}

The second route can realise both columns with a fixed deflection angle in elastic collisions. Its cosine is 0.053 for the first column and -0.007 for the second.

In a gradient of 1 K per mm, the temperature changes by 0.0298 K over the distance $v_0\tau_{\rm rot}$ of the second column. That is less than a thousandth of $T$, in line with the first-order treatment.

If you want $Z_{\rm rot}$ from a conductivity reading, the slope to use is
\begin{equation}
\frac{\partial}{\partial Z_{\rm rot}}\,\frac{\lambda M}{\eta R}=\frac{2\hat c}{\pi}\,\frac{A^2}{B^2}.
\end{equation}
With $\eta$ and $D$ held fixed, an error of 1 percent in $\lambda$ shifts the inferred $Z_{\rm rot}$ by 1.9 at the first column, to first order in the error. The two columns differ by 0.46 percent in $\lambda$, so a reading with that error cannot tell them apart in this model.

Yours,

Martin